**Overlay from two pads with opposite programmed biases**

For asymmetries \(A_\pm=K(O\pm d)\), the overlay is \(O=d(A_++A_-)/(A_+-A_-)\), where \(d\) is the bias magnitude and \(K\) the common sensitivity. The program asserts that this formula agrees with a symbolic solution of the two pad equations; the output gives \(O=10\) nm and \(K=0.001\) per nm. A scalar model of two thin phase gratings supplies asymmetries computed from a sampled field. The assertions cover their oddness in the displacement, the two-path sine law for weak gratings, and the recovery of a 10 nm overlay put into the model. The linear formula returns 9.89 nm from that model and the sine formula 10.00 nm. Further assertions compare the sine reading of the posed data with a numerical root search, the offset rule with a local slope of the simulated signal, and the noise formula with random sampling. The output shows a 1 nm shift for a common offset of 0.001 and a standard deviation of 0.079 nm for noise of 0.0001 in each asymmetry.

## Numerical verification

```python
"""Overlay from two grating pads with programmed biases +d and -d.

Result under test: if the asymmetry A = I(+1) - I(-1) equals K*(O + bias),
then O = d*(A_plus + A_minus)/(A_plus - A_minus).
O: overlay (nm); d: bias magnitude (nm); K: sensitivity (1/nm).
Intensities are in units of the incident intensity.
A scalar model of two thin phase gratings supplies independent asymmetries.
"""
import numpy as np
import sympy as sp
from scipy.optimize import fsolve
from scipy.special import jv

bias = 20.0
a_plus, a_minus = 0.03, -0.01
pitch, wavelength, gap = 600.0, 500.0, 280.0
phase_amp = 0.32
q = 2 * np.pi / pitch
k = 2 * np.pi / wavelength


def linear_overlay(ap, am, d):
    return d * (ap + am) / (ap - am)


def sine_overlay(ap, am, d):
    return np.arctan(np.tan(q * d) * (ap + am) / (ap - am)) / q


def simulated_asymmetry(shift, amp):
    """Sample the field, propagate its orders, and return I(+1) - I(-1)."""
    n = 256
    x = np.arange(n) * pitch / n
    order = np.fft.fftfreq(n, d=1 / n)
    kz = np.sqrt((k**2 - (order * q)**2).astype(complex))
    first = np.exp(1j * amp * np.cos(q * x))
    at_second = np.fft.ifft(np.fft.fft(first) * np.exp(1j * kz * gap))
    out = at_second * np.exp(1j * amp * np.cos(q * (x - shift)))
    c = np.fft.fft(out) / n
    return abs(c[1])**2 - abs(c[-1])**2


# Posed data: symbolic solution of the two pad equations
K_s, O_s = sp.symbols("K O", real=True)
solutions = sp.solve([K_s * (O_s + 20) - sp.Rational(3, 100),
                      K_s * (O_s - 20) + sp.Rational(1, 100)],
                     [K_s, O_s], dict=True)
assert len(solutions) == 1
overlay = linear_overlay(a_plus, a_minus, bias)
K = (a_plus - a_minus) / (2 * bias)
assert abs(overlay - float(solutions[0][O_s])) < 1e-10
assert abs(K - float(solutions[0][K_s])) < 1e-12

# Symmetry and two-path interference, tested on the sampled field
assert abs(simulated_asymmetry(0.0, phase_amp)) < 1e-12
assert abs(simulated_asymmetry(30.0, phase_amp)
           + simulated_asymmetry(-30.0, phase_amp)) < 1e-12
delta = (k - np.sqrt(k**2 - q**2)) * gap


def two_path_amplitude(amp):
    return 4 * (jv(0, amp) * jv(1, amp))**2 * np.sin(delta)


weak = 0.03
for s in (-100.0, -10.0, 30.0, 130.0):
    expected = two_path_amplitude(weak) * np.sin(q * s)
    assert abs(simulated_asymmetry(s, weak) / expected - 1) < 2e-3

# Recover an overlay that was put into the grating model
true_overlay = 10.0
sim_plus = simulated_asymmetry(true_overlay + bias, phase_amp)
sim_minus = simulated_asymmetry(true_overlay - bias, phase_amp)
sim_linear = linear_overlay(sim_plus, sim_minus, bias)
sim_sine = sine_overlay(sim_plus, sim_minus, bias)
predicted_linear = bias * np.tan(q * true_overlay) / np.tan(q * bias)
assert abs(sim_linear - predicted_linear) < 0.01
assert abs(sim_sine - true_overlay) < 0.01
assert abs(sim_linear - true_overlay) > 0.05

# Posed data read with a sine law, checked by a numerical root search
posed_sine = sine_overlay(a_plus, a_minus, bias)
root = fsolve(lambda z: [100 * (z[0] * np.sin(q * (z[1] + bias)) - a_plus),
                         100 * (z[0] * np.sin(q * (z[1] - bias)) - a_minus)],
              [0.1, 8.0], xtol=1e-12)
assert abs(root[1] - posed_sine) < 1e-6

# Common offset: compare with the local slope of the simulated asymmetry
offset = 0.001
step = 0.5
slope = (simulated_asymmetry(true_overlay + step, phase_amp)
         - simulated_asymmetry(true_overlay - step, phase_amp)) / (2 * step)
sim_offset_shift = linear_overlay(sim_plus + offset, sim_minus + offset,
                                  bias) - sim_linear
# The slope averaged over the bias range differs from the local one by <1%.
assert abs(sim_offset_shift / (offset / slope) - 1) < 0.02
offset_shift = offset / K

# Noise propagation against random sampling
sigma_a = 1e-4
sigma_o = (2 * bias * sigma_a * np.hypot(a_plus, a_minus)
           / (a_plus - a_minus)**2)
rng = np.random.default_rng(7)
noise = rng.normal(0.0, sigma_a, (2, 200000))
sampled = linear_overlay(a_plus + noise[0], a_minus + noise[1], bias)
assert abs(np.std(sampled) / sigma_o - 1) < 0.01

print("POSED DATA, LINEAR LAW")
print(f"bias magnitude d = {bias:.1f} nm")
print(f"asymmetry at +d = {a_plus:.3f} (dimensionless)")
print(f"asymmetry at -d = {a_minus:.3f} (dimensionless)")
print(f"sum of asymmetries = {a_plus + a_minus:.3f} (dimensionless)")
print(f"difference of asymmetries = {a_plus - a_minus:.3f} (dimensionless)")
print(f"ratio sum/difference = {(a_plus+a_minus)/(a_plus-a_minus):.3f}")
print(f"sensitivity K = {K:.5f} per nm")
print(f"overlay O = {overlay:.3f} nm")
print(f"total shift, pad +d = {overlay + bias:.3f} nm")
print(f"total shift, pad -d = {overlay - bias:.3f} nm")
print(f"K times shift, pad +d = {K * (overlay + bias):.3f}")
print(f"K times shift, pad -d = {K * (overlay - bias):.3f}")
print("SCALAR GRATING MODEL")
print(f"pitch = {pitch:.0f} nm")
print(f"wavelength = {wavelength:.0f} nm")
print(f"gap = {gap:.0f} nm")
print(f"phase amplitude of each grating = {phase_amp:.2f} rad")
print(f"path phase difference delta = {delta:.4f} rad")
print(f"overlay put in = {true_overlay:.3f} nm")
print(f"simulated asymmetry at +d = {sim_plus:.6f}")
print(f"simulated asymmetry at -d = {sim_minus:.6f}")
print(f"overlay from linear formula = {sim_linear:.4f} nm")
print(f"linear result predicted by sine law = {predicted_linear:.4f} nm")
print(f"overlay from sine formula = {sim_sine:.4f} nm")
print("LIMITS OF THE POSED RESULT")
print(f"posed data read with sine law, same pitch = {posed_sine:.4f} nm")
print(f"assumed common offset A0 = {offset:.4f} (dimensionless)")
print(f"overlay shift from offset = {offset_shift:.3f} nm")
print(f"assumed noise per asymmetry = {sigma_a:.5f} (dimensionless)")
print(f"overlay standard deviation, formula = {sigma_o:.4f} nm")
print(f"overlay standard deviation, sampled = {np.std(sampled):.4f} nm")
print("done: every assertion held")
```

It prints:

```
POSED DATA, LINEAR LAW
bias magnitude d = 20.0 nm
asymmetry at +d = 0.030 (dimensionless)
asymmetry at -d = -0.010 (dimensionless)
sum of asymmetries = 0.020 (dimensionless)
difference of asymmetries = 0.040 (dimensionless)
ratio sum/difference = 0.500
sensitivity K = 0.00100 per nm
overlay O = 10.000 nm
total shift, pad +d = 30.000 nm
total shift, pad -d = -10.000 nm
K times shift, pad +d = 0.030
K times shift, pad -d = -0.010
SCALAR GRATING MODEL
pitch = 600 nm
wavelength = 500 nm
gap = 280 nm
phase amplitude of each grating = 0.32 rad
path phase difference delta = 1.5736 rad
overlay put in = 10.000 nm
simulated asymmetry at +d = 0.029673
simulated asymmetry at -d = -0.010037
overlay from linear formula = 9.8895 nm
linear result predicted by sine law = 9.8895 nm
overlay from sine formula = 10.0000 nm
LIMITS OF THE POSED RESULT
posed data read with sine law, same pitch = 10.1109 nm
assumed common offset A0 = 0.0010 (dimensionless)
overlay shift from offset = 1.000 nm
assumed noise per asymmetry = 0.00010 (dimensionless)
overlay standard deviation, formula = 0.0791 nm
overlay standard deviation, sampled = 0.0789 nm
done: every assertion held
```
